# Thickness equations for a stationary quartz–magnesium fluoride quarter-wave retarder: a numerical check

```python
# Result under test: a quartz plate and an MgF2 plate with crossed optic axes form a
# quarter-wave retarder with stationary retardance at wavelength lam0 when
#     d_q = lam0*g_m/(4L),  d_m = lam0*g_q/(4L),  L = b_m*g_q - b_q*g_m.
# b = n_e - n_o (birefringence), g = b - lam*db/dlam (group birefringence),
# d = plate thickness; q = quartz, m = MgF2. Lengths are in micrometres.
# Retardance is positive when the MgF2 optic axis is the slow axis of the pair.
import numpy as np
from scipy.optimize import minimize_scalar, brentq

# Rough rounded dispersion, b = A + B/lam^2 - C*lam^2
QUARTZ = (0.00876, 1.3e-4, 1.0e-4)
MGF2 = (0.01163, 7.3e-5, 1.0e-4)
NO_Q, NO_M = 1.546, 1.379      # rough ordinary indices near 550 nm
LAM0 = 0.55
DEG = np.pi / 180


def biref(mat, lam):
    return mat[0] + mat[1] / lam**2 - mat[2] * lam**2


def slope(mat, lam):
    return -2 * mat[1] / lam**3 - 2 * mat[2] * lam


def second(mat, lam):
    return 6 * mat[1] / lam**4 - 2 * mat[2]


def group(mat, lam):
    return biref(mat, lam) - lam * slope(mat, lam)


def design(lam, q=QUARTZ, m=MGF2):
    big_l = biref(m, lam) * group(q, lam) - biref(q, lam) * group(m, lam)
    return lam * group(m, lam) / (4 * big_l), lam * group(q, lam) / (4 * big_l), big_l


def retardance(lam, dq, dm, q=QUARTZ, m=MGF2):
    """Phase of y minus phase of x; quartz axis along x, MgF2 axis along y."""
    path_x = (NO_Q + biref(q, lam)) * dq + NO_M * dm
    path_y = NO_Q * dq + (NO_M + biref(m, lam)) * dm
    return 2 * np.pi * (path_y - path_x) / lam


def peak(dq, dm, lam):
    res = minimize_scalar(lambda x: -retardance(x, dq, dm), method="bounded",
                          bounds=(lam - 0.05, lam + 0.05), options={"xatol": 1e-9})
    return res.x


# Slope of one plate's retardance per unit thickness, by finite differences
h = 1e-4
for mat in (QUARTZ, MGF2):
    for lam in (0.45, 0.55, 0.70):
        fd = 2 * np.pi * (biref(mat, lam + h) / (lam + h)
                          - biref(mat, lam - h) / (lam - h)) / (2 * h)
        assert abs(fd / (-2 * np.pi * group(mat, lam) / lam**2) - 1) < 1e-5
        assert fd < 0          # parallel plates cannot cancel their slopes

# Thickness formulas against a numerical solve and a numerical search for the maximum
for lam in (0.45, 0.55, 0.70):
    dq, dm, _ = design(lam)
    unit = [lambda x: retardance(x, 1.0, 0.0), lambda x: retardance(x, 0.0, 1.0)]
    rows = np.array([[f(lam) for f in unit],
                     [(f(lam + h) - f(lam - h)) / (2 * h) for f in unit]])
    solved = np.linalg.solve(rows, [np.pi / 2, 0.0])
    assert np.allclose(solved, [dq, dm], rtol=1e-5)   # finite-difference error
    assert abs(peak(dq, dm, lam) - lam) < 1e-5
    assert abs(retardance(lam, dq, dm) - np.pi / 2) < 1e-9

# Reversed order of relative dispersion: negative L and reversed slow axis
weak = (0.00876, 2.0e-5, 1.0e-4)
wq, wm, wl = design(LAM0, q=weak)
assert wl < 0 and wq < 0 and wm < 0
rev = [retardance(x, -wq, -wm, q=weak) for x in (LAM0 - h, LAM0, LAM0 + h)]
assert abs(rev[1] + np.pi / 2) < 1e-9
assert abs(rev[2] - rev[0]) / (2 * h) < 1e-4

# Worked example
dq, dm, big_l = design(LAM0)
bq, bm = biref(QUARTZ, LAM0), biref(MGF2, LAM0)
gq, gm = group(QUARTZ, LAM0), group(MGF2, LAM0)
delta_q, delta_m = 2 * np.pi * bq * dq / LAM0, 2 * np.pi * bm * dm / LAM0

curv = 2 * np.pi * (second(MGF2, LAM0) * dm - second(QUARTZ, LAM0) * dq) / LAM0
hc = 1e-3
curv_fd = (retardance(LAM0 + hc, dq, dm) - 2 * retardance(LAM0, dq, dm)
           + retardance(LAM0 - hc, dq, dm)) / hc**2
assert abs(curv_fd / curv - 1) < 1e-3 and curv < 0
half_width = np.sqrt(2 * DEG / abs(curv))
edge = lambda x: retardance(x, dq, dm) - 89 * DEG
low, high = brentq(edge, LAM0 - 0.1, LAM0), brentq(edge, LAM0, LAM0 + 0.15)
assert abs((high - low) / (2 * half_width) - 1) < 0.15   # higher derivatives omitted

# Thickness errors of 0.1 micrometre
err = 0.1
shift_q = peak(dq + err, dm, LAM0) - LAM0
shift_m = peak(dq, dm + err, LAM0) - LAM0
pred_q = -(2 * np.pi * gq * err / LAM0**2) / curv
pred_m = (2 * np.pi * gm * err / LAM0**2) / curv
assert abs(shift_q / pred_q - 1) < 0.05 and abs(shift_m / pred_m - 1) < 0.05
change_q = retardance(LAM0, dq + err, dm) - np.pi / 2
change_m = retardance(LAM0, dq, dm + err) - np.pi / 2
assert abs(change_q + 2 * np.pi * bq * err / LAM0) < 1e-9
assert abs(change_m - 2 * np.pi * bm * err / LAM0) < 1e-9

# One percent change of the quartz dispersion coefficient B
dq_b, dm_b, _ = design(LAM0, q=(QUARTZ[0], 1.01 * QUARTZ[1], QUARTZ[2]))


# Tilted beam, incidence plane containing one optic axis
def tilt_change(angle, plane):
    s2 = np.sin(angle)**2

    def along(no, b):
        return b * np.sqrt(1 - s2 / no**2)

    def across(no, b):
        return np.sqrt((no + b)**2 - s2) - np.sqrt(no**2 - s2)
    fq, fm = (along, across) if plane == "quartz" else (across, along)
    return 2 * np.pi * (fm(NO_M, bm) * dm - fq(NO_Q, bq) * dq) / LAM0 - np.pi / 2


tilt_q, tilt_m = tilt_change(DEG, "quartz"), tilt_change(DEG, "mgf2")
tilt_5 = tilt_change(5 * DEG, "quartz")
small = np.sin(DEG)**2 / 2 * (delta_m / (NO_M * (NO_M + bm)) + delta_q / NO_Q**2)
assert abs(tilt_q / small - 1) < 0.01


# Jones matrix of a retarder; vector = retardance times Stokes vector of the slow mode
def retarder(vec):
    size = np.linalg.norm(vec)
    s1, s2, s3 = np.array(vec) / size
    gen = np.array([[s1, s2 - 1j * s3], [s2 + 1j * s3, -s1]])
    return np.cos(size / 2) * np.eye(2) + 1j * np.sin(size / 2) * gen


def eigen_properties(jones):
    val, vec = np.linalg.eig(jones)
    v = vec[:, 0] / np.linalg.norm(vec[:, 0])
    s3 = abs(2 * np.imag(np.conj(v[0]) * v[1]))
    return abs(np.angle(val[0] / val[1])), s3


def crossing_error(lam, eps):
    a = 2 * np.pi * biref(QUARTZ, lam) * dq / lam
    b = 2 * np.pi * biref(MGF2, lam) * dm / lam
    mg = retarder([-b * np.cos(2 * eps), -b * np.sin(2 * eps), 0])
    gam, s3 = eigen_properties(mg @ retarder([a, 0, 0]))
    sines = np.sin(a / 2) * np.sin(b / 2)
    cosine = np.cos(a / 2) * np.cos(b / 2) + sines * np.cos(2 * eps)
    assert abs(abs(cosine) - np.cos(gam / 2)) < 1e-9
    assert abs(s3 * np.sin(gam / 2) - abs(sines * np.sin(2 * eps))) < 1e-8
    return gam, np.arcsin(s3) / 2


gam_eps, ell_eps = crossing_error(LAM0, DEG)
ell_band = max(crossing_error(x, DEG)[1] for x in np.linspace(0.5, 0.6, 201))

# Optical activity of quartz across its axis, rough rotatory power
ROTATION = 12.0                # degrees per millimetre
circular = 2 * ROTATION * DEG * dq / 1000
gam_act, s3_act = eigen_properties(retarder([-delta_m, 0, 0])
                                   @ retarder([delta_q, 0, circular]))
ell_act = np.arcsin(s3_act) / 2

# Rough fractional change of plate retardance per kelvin, expansion included
THERM_Q, THERM_M, HEAT = -1.0e-4, -5.0e-5, 10.0
thermal = HEAT * (THERM_M * delta_m - THERM_Q * delta_q)


# Coherent transmission of air / quartz / MgF2 / air at normal incidence
def transmission(lam, nq, nm):
    e_field, h_field = np.ones_like(lam, dtype=complex), np.ones_like(lam, dtype=complex)
    for n, d in ((nm, dm), (nq, dq)):
        ph = 2 * np.pi * n * d / lam
        e_field, h_field = (np.cos(ph) * e_field - 1j * np.sin(ph) / n * h_field,
                            -1j * n * np.sin(ph) * e_field + np.cos(ph) * h_field)
    return 2 / (e_field + h_field)


lams = np.linspace(LAM0 - 0.002, LAM0 + 0.002, 8001)
tx = transmission(lams, NO_Q + biref(QUARTZ, lams), NO_M)
ty = transmission(lams, NO_Q, NO_M + biref(MGF2, lams))
ripple = np.angle(ty * np.conj(tx) * np.exp(-1j * retardance(lams, dq, dm)))
weight = np.hanning(len(lams))
weight /= weight.sum()
ripple_max = np.max(np.abs(ripple))
averaged = np.angle(np.sum(weight * ty * np.conj(tx))) - np.pi / 2
assert abs(np.sum(weight * ripple)) < 0.05 * DEG     # fringes average out
assert abs(averaged) < 0.2 * DEG and ripple_max > 10 * abs(averaged)
fringe = LAM0**2 / (2 * (NO_Q * dq + NO_M * dm))

# Single zero-order quartz plate for comparison
d_single = LAM0 / (4 * bq)
single = lambda x: 360 * biref(QUARTZ, x) * d_single / x

print(f"design wavelength: {LAM0*1000:.0f} nm")
for name, mat in (("quartz", QUARTZ), ("MgF2", MGF2)):
    print(f"{name} A: {mat[0]:.5f}; B: {mat[1]:.2e} um^2; C: {mat[2]:.2e} um^-2")
print(f"ordinary indices quartz, MgF2 (rough): {NO_Q:.3f}, {NO_M:.3f}")
print(f"birefringence quartz, MgF2: {bq:.7f}, {bm:.7f}")
print(f"birefringence slope quartz: {slope(QUARTZ, LAM0):.6e} per um")
print(f"birefringence slope MgF2: {slope(MGF2, LAM0):.6e} per um")
print(f"group birefringence quartz, MgF2: {gq:.7f}, {gm:.7f}")
print(f"relative dispersion g/b quartz, MgF2: {gq/bq:.5f}, {gm/bm:.5f}")
print(f"determinant L: {big_l:.5e}")
print(f"quartz thickness: {dq:.3f} um = {dq/1000:.4f} mm")
print(f"MgF2 thickness: {dm:.3f} um = {dm/1000:.4f} mm")
print(f"path difference of quartz plate: {bq*dq:.5f} um")
print(f"path difference of MgF2 plate: {bm*dm:.5f} um")
print(f"net path difference: {bm*dm-bq*dq:.5f} um")
print(f"retardance of quartz plate alone: {delta_q/DEG:.2f} deg")
print(f"retardance of MgF2 plate alone: {delta_m/DEG:.2f} deg")
print(f"numerically found stationary wavelength: {peak(dq, dm, LAM0)*1000:.2f} nm")
print(f"single quartz quarter-wave thickness: {d_single:.3f} um")
for lam in (0.45, 0.50, 0.55, 0.60, 0.65, 0.70):
    print(f"{lam*1000:.0f} nm: pair {retardance(lam, dq, dm)/DEG:.2f} deg, "
          f"single quartz {single(lam):.2f} deg")
print(f"second derivative of retardance: {curv:.3f} rad/um^2")
print(f"estimated half-width for 1 deg loss: {half_width*1000:.1f} nm")
print(f"actual band within 1 deg: {low*1000:.1f} to {high*1000:.1f} nm")
print(f"thickness error tried: {err:.1f} um")
print(f"quartz error: {change_q/DEG:.3f} deg, peak shift {shift_q*1000:.2f} nm")
print(f"MgF2 error: {change_m/DEG:.3f} deg, peak shift {shift_m*1000:.2f} nm")
print(f"quartz B up 1 percent: quartz thickness change {dq_b-dq:.2f} um")
print(f"quartz B up 1 percent: MgF2 thickness change {dm_b-dm:.2f} um")
print(f"tilt 1 deg, plane with quartz axis: {tilt_q/DEG:.3f} deg change")
print(f"tilt 1 deg, plane with MgF2 axis: {tilt_m/DEG:.3f} deg change")
print(f"tilt 5 deg, plane with quartz axis: {tilt_5/DEG:.2f} deg change")
print(f"crossing error 1 deg: retardance change {gam_eps/DEG-90:.4f} deg")
print(f"crossing error 1 deg: mode ellipticity angle {ell_eps/DEG:.3f} deg")
print(f"same, largest from 500 to 600 nm: {ell_band/DEG:.3f} deg")
print(f"quartz rotatory power across axis (rough): {ROTATION:.0f} deg/mm")
print(f"optical activity: retardance change {gam_act/DEG-90:.4f} deg")
print(f"optical activity: mode ellipticity angle {ell_act/DEG:.3f} deg")
print(f"thermal coefficients quartz, MgF2 (rough): {THERM_Q:.1e}, {THERM_M:.1e} per K")
print(f"heating by {HEAT:.0f} K: retardance change {thermal/DEG:.2f} deg")
print(f"uncoated contacted pair: largest fringe error {ripple_max/DEG:.2f} deg")
print(f"fringe spacing of whole pair, constant indices: {fringe*1000:.3f} nm")
print(f"averaging window, full base width: {(lams[-1]-lams[0])*1000:.1f} nm")
print(f"error after averaging over window: {averaged/DEG:.4f} deg")
print("finished without a failed check")
```

Output:

```
design wavelength: 550 nm
quartz A: 0.00876; B: 1.30e-04 um^2; C: 1.00e-04 um^-2
MgF2 A: 0.01163; B: 7.30e-05 um^2; C: 1.00e-04 um^-2
ordinary indices quartz, MgF2 (rough): 1.546, 1.379
birefringence quartz, MgF2: 0.0091595, 0.0118411
birefringence slope quartz: -1.672735e-03 per um
birefringence slope MgF2: -9.875357e-04 per um
group birefringence quartz, MgF2: 0.0100795, 0.0123842
relative dispersion g/b quartz, MgF2: 1.10044, 1.04587
determinant L: 5.91890e-06
quartz thickness: 287.694 um = 0.2877 mm
MgF2 thickness: 234.154 um = 0.2342 mm
path difference of quartz plate: 2.63513 um
path difference of MgF2 plate: 2.77263 um
net path difference: 0.13750 um
retardance of quartz plate alone: 1724.81 deg
retardance of MgF2 plate alone: 1814.81 deg
numerically found stationary wavelength: 550.00 nm
single quartz quarter-wave thickness: 15.012 um
450 nm: pair 83.05 deg, single quartz 112.67 deg
500 nm: pair 88.65 deg, single quartz 100.03 deg
550 nm: pair 90.00 deg, single quartz 90.00 deg
600 nm: pair 89.12 deg, single quartz 81.83 deg
650 nm: pair 87.07 deg, single quartz 75.04 deg
700 nm: pair 84.44 deg, single quartz 69.30 deg
second derivative of retardance: -15.089 rad/um^2
estimated half-width for 1 deg loss: 48.1 nm
actual band within 1 deg: 506.4 to 603.6 nm
thickness error tried: 0.1 um
quartz error: -0.600 deg, peak shift 1.39 nm
MgF2 error: 0.775 deg, peak shift -1.70 nm
quartz B up 1 percent: quartz thickness change -4.75 um
quartz B up 1 percent: MgF2 thickness change -3.57 um
tilt 1 deg, plane with quartz axis: 0.254 deg change
tilt 1 deg, plane with MgF2 axis: -0.255 deg change
tilt 5 deg, plane with quartz axis: 6.35 deg change
crossing error 1 deg: retardance change -0.0078 deg
crossing error 1 deg: mode ellipticity angle 0.111 deg
same, largest from 500 to 600 nm: 1.218 deg
quartz rotatory power across axis (rough): 12 deg/mm
optical activity: retardance change -0.0139 deg
optical activity: mode ellipticity angle 0.098 deg
thermal coefficients quartz, MgF2 (rough): -1.0e-04, -5.0e-05 per K
heating by 10 K: retardance change 0.82 deg
uncoated contacted pair: largest fringe error 5.51 deg
fringe spacing of whole pair, constant indices: 0.197 nm
averaging window, full base width: 4.0 nm
error after averaging over window: 0.0063 deg
finished without a failed check
```
